# Trap filling when trapped charge raises the capture barrier: verification in Python

```python
# RESULT UNDER TEST: traps whose capture barrier rises linearly with the filled
# density n obey dn/dt = k0 (N-n) exp(-n/n0), n(0)=0, and fill as
#   n = n0 ln(1 + t/tau),  tau = n0/(N k0),   while n << N;
# with exhaustion: k0 t = exp(a) [E1(a-x) - E1(a)],  a = N/n0, x = n/n0.
# N: trap density, k0: initial capture rate per trap, n0 = kT/beta,
# beta: barrier rise per filled trap density, E1: exponential integral.
# Setting: interface traps of a metal/SiO2/n-Si capacitor, fixed gate bias.
# Lengths in cm, potentials in V, energies in eV, capacitances in F/cm2.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import exp1

q = sc.e
eps0 = sc.epsilon_0 / 100
eps_si, eps_ox = 11.7 * eps0, 3.9 * eps0
m_long, m_trans = 0.92 * sc.m_e, 0.19 * sc.m_e

# Rough typical inputs
T, T_read = 200.0, 300.0
d_ox = 50e-7
donors = 1e14
N = 3e11
sigma = 1e-15
depth = 0.55
psi0 = 0.10
mobility = 2000.0
background_states = 1e10


def rms_speed(temp):
    return 100 * np.sqrt(sc.k * temp * (1 / m_long + 2 / m_trans))


def band_density(temp):
    mass = 6 ** (2 / 3) * (m_long * m_trans ** 2) ** (1 / 3)
    return 2e-6 * (2 * np.pi * mass * sc.k * temp / sc.h ** 2) ** 1.5


def emission_rate(temp):
    return (sigma * rms_speed(temp) * band_density(temp)
            * np.exp(-depth * q / (sc.k * temp)))


vt = sc.k * T / q


def depletion_charge(psi):
    return np.sqrt(2 * q * eps_si * donors * (psi - vt + vt * np.exp(-psi / vt)))


C_ox = eps_ox / d_ox
C_s = q * eps_si * donors * (1 - np.exp(-psi0 / vt)) / depletion_charge(psi0)
C = C_ox + C_s
n0 = C * vt / q
beta = q / C
n_surf = donors * np.exp(-psi0 / vt)
k0 = sigma * rms_speed(T) * n_surf
a = N / n0
tau = n0 / (N * k0)
e_fill = emission_rate(T)

# Depletion charge against direct integration of Poisson's equation
y_surface = psi0 / vt


def reach_surface(s, y):
    return y[0] - y_surface


reach_surface.terminal = True
poisson = solve_ivp(lambda s, y: [y[1], 1 - np.exp(-y[0])], [0, 60],
                    [1e-4, 1e-4], events=reach_surface, rtol=1e-10, atol=1e-13)
debye = np.sqrt(eps_si * vt / (q * donors))
charge_poisson = eps_si * vt / debye * poisson.y_events[0][0][1]
assert abs(charge_poisson / depletion_charge(psi0) - 1) < 1e-4

# Barrier slope against the solved charge balance at fixed gate bias
bias = -psi0 - depletion_charge(psi0) / C_ox


def bending(n):
    return brentq(lambda p: C_ox * (bias + p) + depletion_charge(p) - q * n,
                  0.03, 1.0, xtol=1e-14)


dn = 1e8
slope_balance = (bending(dn) - bending(-dn)) / (2 * dn)
assert abs(slope_balance / beta - 1) < 1e-4


# Kinetics integrated directly; x = n/n0, barrier rise in units of kT
def integrate(barrier, emission, times):
    sol = solve_ivp(lambda t, x: k0 * (a - x) * np.exp(-barrier(x)) - emission * x,
                    [0, times[-1]], [0.0], t_eval=times, method="LSODA",
                    rtol=1e-9, atol=1e-11)
    assert sol.success
    return sol.y[0]


def time_for(x):
    return np.exp(a) * (exp1(a - x) - exp1(a)) / k0


def exact_x(t):
    return brentq(lambda x: time_for(x) - t, 0, a * (1 - 1e-10), xtol=1e-12)


times = np.array([1e-5, 1e-4, 1e-3, 1e-2, 1e-1])
x_ode = integrate(lambda x: x, 0.0, times)
x_exact = np.array([exact_x(t) for t in times])
x_log = np.log1p(times / tau)
assert np.allclose(x_ode, x_exact, rtol=1e-5)
lower = np.log1p((1 - x_ode / a) * times / tau)
assert np.all(x_ode <= x_log + 1e-6) and np.all(x_ode >= lower - 1e-6)

# Local slope from the integrated kinetics against its asymptotic form
t_mid = 1e-2
near = integrate(lambda x: x, 0.0, t_mid * np.exp([-0.05, 0.0, 0.05]))
slope_ode = (near[2] - near[0]) / 0.1
slope_formula = 1 - 1 / (a - near[1])
assert abs(slope_ode / slope_formula - 1) < 0.01

# Without barrier rise the filling is a plain exponential
t_flat = np.array([0.1, 1.0, 3.0]) / k0
x_flat = integrate(lambda x: 0 * x, 0.0, t_flat)
assert np.allclose(x_flat, a * (1 - np.exp(-k0 * t_flat)), rtol=1e-6)
t_same_filling = -np.log(1 - x_exact[-1] / a) / k0

# Emission: the long-time state must be Fermi occupation of the trap level
x_emit = integrate(lambda x: x, e_fill, times)
x_final = integrate(lambda x: x, e_fill, np.array([1e3, 1e5]))[-1]
fermi_depth = vt * np.log(band_density(T) / donors) + psi0 + x_final * vt
occupation = 1 / (1 + np.exp((fermi_depth - depth) / vt))
assert abs(x_final / a / occupation - 1) < 1e-4

# Full band bending instead of its linear form
psi_grid = np.linspace(psi0, psi0 + 0.7, 1500)
n_grid = (C_ox * (psi_grid - psi0) + depletion_charge(psi_grid)
          - depletion_charge(psi0)) / q
true_barrier = CubicSpline(n_grid / n0, (psi_grid - psi0) / vt)
x_bend = integrate(true_barrier, 0.0, times)

# Discrete trapped electrons: random trap sites in a periodic square, pair
# repulsion screened by the gate and by the edge of the depleted layer
n_traps, M = 900, 256
area = n_traps / N
side = np.sqrt(area)
k_axis = 2 * np.pi * np.fft.fftfreq(M, side / M)
k = np.hypot(k_axis[:, None], k_axis[None, :])
k[0, 0] = 1.0
response = (eps_ox * k / np.tanh(k * d_ox)
            + eps_si * k / np.tanh(k * eps_si / C_s))
response[0, 0] = C
repulsion = q * M * M / (area * vt) * np.fft.ifft2(1 / response).real


def simulate(table, stops, runs, rng):
    total = np.zeros(len(stops))
    for _ in range(runs):
        i, j = np.divmod(rng.choice(M * M, n_traps, replace=False), M)
        rise, empty = np.zeros(n_traps), np.ones(n_traps)
        t, captures = 0.0, []
        while t < stops[-1]:
            cumulative = np.cumsum(k0 * np.exp(-rise) * empty)
            t += rng.exponential(1 / cumulative[-1])
            hit = np.searchsorted(cumulative, rng.random() * cumulative[-1],
                                  side="right")
            captures.append(t)
            empty[hit] = 0
            rise += table[(i - i[hit]) % M, (j - j[hit]) % M]
        total += np.searchsorted(captures, stops)
    return total / runs / area


rng = np.random.default_rng(5)
stops = times[2:]
n_uniform = simulate(np.full_like(repulsion, repulsion.mean()), stops, 80, rng)
n_discrete = simulate(repulsion, stops, 80, rng)
# tolerance: sampling noise of 80 runs and the whole-electron steps
assert np.allclose(n_uniform, n0 * x_ode[2:], rtol=0.02)
assert np.all(n_discrete > n_uniform)
gains = np.diff(n_discrete)
assert abs(gains[1] / gains[0] - 1) < 0.2

# Remaining neglected effects
supply = N * k0 / (n_surf * mobility * depletion_charge(psi0) / eps_si)
tunnel = sc.hbar / 2 * np.sqrt(donors * 1e6 / (m_trans * eps_si * 100))
psi_end = bending(n0 * x_exact[-1])
field_ox = abs(bias + psi_end) / d_ox / 1e6
beta_found = 2 * vt * np.log(10) / (n0 * (x_exact[4] - x_exact[2]))

print(f"Filling temperature {T:.0f} K, kT = {vt:.5f} eV")
print(f"Oxide thickness {d_ox*1e7:.0f} nm, donors {donors:.1e} cm^-3")
print(f"Relative permittivities: Si {eps_si/eps0:.1f}, SiO2 {eps_ox/eps0:.1f}")
print(f"Trap density N = {N:.2e} cm^-2, depth {depth:.2f} eV")
print(f"Cross-section {sigma:.1e} cm^2, rms speed {rms_speed(T):.3e} cm/s")
print(f"Initial barrier {psi0:.2f} eV, gate bias from flat band {bias:.4f} V")
print(f"Oxide capacitance {C_ox*1e9:.2f} nF/cm^2")
print(f"Initial depletion capacitance {C_s*1e9:.2f} nF/cm^2")
print(f"Initial surface electron density {n_surf:.3e} cm^-3")
print(f"Initial capture rate per trap k0 = {k0:.3e} s^-1")
print(f"beta = {beta*1e10*1e3:.2f} meV per 1e10 cm^-2")
print(f"n0 = {n0:.3e} cm^-2, a = N/n0 = {a:.2f}")
print(f"tau = {tau*1e6:.3f} us")
print(f"Ideal slope n0 ln10 = {n0*np.log(10):.3e} cm^-2 per decade")
for t, xl, xe in zip(times, x_log, x_exact):
    print(f"t = {t*1e3:g} ms: log law {n0*xl:.3e}, exact {n0*xe:.3e} cm^-2")
print(f"Filled fraction at 100 ms (exact) {x_exact[-1]/a:.4f}")
print(f"Log-law excess at 100 ms {n0*(x_log[-1]-x_exact[-1]):.2e} cm^-2")
print(f"Bound on that excess {-n0*np.log(1-x_exact[-1]/a):.2e} cm^-2")
print(f"Barrier rise at 100 ms (linear) {x_exact[-1]*vt:.4f} eV")
print(f"Slope/n0 at 10 ms: integrated {slope_ode:.4f}, formula {slope_formula:.4f}")
print(f"beta from 1 and 100 ms pulses {beta_found*1e13:.2f} meV per 1e10 cm^-2")
print(f"Same filling without barrier rise takes {t_same_filling*1e6:.1f} us")
print(f"Emission rate at {T:.0f} K {e_fill:.3e} s^-1")
print(f"Emission rate at {T_read:.0f} K {emission_rate(T_read):.3e} s^-1")
print(f"Final filling set by emission (linear barrier) {n0*x_final:.3e} cm^-2")
print(f"Final filled fraction (linear barrier) {x_final/a:.4f}")
print(f"Exact law without emission reaches it at {time_for(x_final):.2f} s")
print("Neglected effects, change of filling at 100 ms:")
print(f"  emission {100*(x_emit[-1]/x_exact[-1]-1):.3f} %")
print(f"  varying depletion capacitance {100*(x_bend[-1]/x_exact[-1]-1):.2f} %")
print(f"  discrete charge (simulated with traps on grid points) {100*(n_discrete[-1]/(n0*x_exact[-1])-1):.1f} %")
for t, nu, nd in zip(stops, n_uniform, n_discrete):
    print(f"Simulated {t*1e3:g} ms: uniform {nu:.3e}, discrete {nd:.3e} cm^-2")
print(f"Discrete gain, 1 to 10 ms {gains[0]:.2e} cm^-2")
print(f"Discrete gain, 10 to 100 ms {gains[1]:.2e} cm^-2")
print(f"Simulation: {n_traps} traps, side {side*1e7:.0f} nm, grid {side/M*1e7:.2f} nm")
print(f"Initial capture flux / surface drift flux {supply:.2e} (mobility {mobility:.0f} cm2/Vs)")
print(f"Tunnelling energy / kT {tunnel/vt:.2e}")
print(f"Surface density / band density {n_surf/band_density(T):.2e}")
print(f"Oxide field at 100 ms {field_ox:.4f} MV/cm")
print(f"Background states {background_states:.0e} cm^-2 eV^-1 add "
      f"{100*q*background_states/C:.2f} % to capacitance")
print("verified")
```

Output:

```
Filling temperature 200 K, kT = 0.01723 eV
Oxide thickness 50 nm, donors 1.0e+14 cm^-3
Relative permittivities: Si 11.7, SiO2 3.9
Trap density N = 3.00e+11 cm^-2, depth 0.55 eV
Cross-section 1.0e-15 cm^2, rms speed 1.876e+07 cm/s
Initial barrier 0.10 eV, gate bias from flat band -0.1240 V
Oxide capacitance 69.06 nF/cm^2
Initial depletion capacitance 9.98 nF/cm^2
Initial surface electron density 3.021e+11 cm^-3
Initial capture rate per trap k0 = 5.668e+03 s^-1
beta = 20.27 meV per 1e10 cm^-2
n0 = 8.503e+09 cm^-2, a = N/n0 = 35.28
tau = 5.001 us
Ideal slope n0 ln10 = 1.958e+10 cm^-2 per decade
t = 0.01 ms: log law 9.340e+09, exact 9.236e+09 cm^-2
t = 0.1 ms: log law 2.589e+10, exact 2.538e+10 cm^-2
t = 1 ms: log law 4.509e+10, exact 4.401e+10 cm^-2
t = 10 ms: log law 6.463e+10, exact 6.292e+10 cm^-2
t = 100 ms: log law 8.421e+10, exact 8.181e+10 cm^-2
Filled fraction at 100 ms (exact) 0.2727
Log-law excess at 100 ms 2.39e+09 cm^-2
Bound on that excess 2.71e+09 cm^-2
Barrier rise at 100 ms (linear) 0.1658 eV
Slope/n0 at 10 ms: integrated 0.9660, formula 0.9641
beta from 1 and 100 ms pulses 21.00 meV per 1e10 cm^-2
Same filling without barrier rise takes 56.2 us
Emission rate at 200 K 3.874e-03 s^-1
Emission rate at 300 K 3.632e+02 s^-1
Final filling set by emission (linear barrier) 1.237e+11 cm^-2
Final filled fraction (linear barrier) 0.4124
Exact law without emission reaches it at 16.96 s
Neglected effects, change of filling at 100 ms:
  emission -0.018 %
  varying depletion capacitance -2.77 %
  discrete charge (simulated with traps on grid points) 3.4 %
Simulated 1 ms: uniform 4.397e+10, discrete 4.566e+10 cm^-2
Simulated 10 ms: uniform 6.314e+10, discrete 6.513e+10 cm^-2
Simulated 100 ms: uniform 8.200e+10, discrete 8.459e+10 cm^-2
Discrete gain, 1 to 10 ms 1.95e+10 cm^-2
Discrete gain, 10 to 100 ms 1.95e+10 cm^-2
Simulation: 900 traps, side 548 nm, grid 2.14 nm
Initial capture flux / surface drift flux 1.76e-03 (mobility 2000 cm2/Vs)
Tunnelling energy / kT 7.23e-03
Surface density / band density 2.02e-08
Oxide field at 100 ms 0.0295 MV/cm
Background states 1e+10 cm^-2 eV^-1 add 2.03 % to capacitance
verified
```
